# Why exchange fraction λ brings second-order fraction λ² in double hybrids: verification in Python

```python
"""
Result under test: the one-parameter double hybrid
  E_xc = lam*Ex_HF + (1-lam)*Ex[n] + (1-lam^2)*Ec[n] + lam^2*Ec2,
obtained from an electron interaction scaled by lam.
Ex_HF: exchange energy of the determinant; Ex[n], Ec[n]: density functionals;
Ec2: second-order correlation energy with the hybrid orbitals and eigenvalues.
Replacing Ec[n]-lam^2*Ec[n_(1/lam)] by (1-lam^2)*Ec[n] neglects density scaling,
where n_g(r) = g^3 n(g r). Atomic units are used unless a unit is printed.
Models test the derivation; H + SiH4 -> H2 + SiH3 is the worked example.
Its energies are all taken at Hartree-Fock geometries, so a double-hybrid
barrier below is an energy difference at the Hartree-Fock saddle, not the
height of a saddle on the double-hybrid surface; a negative value is no barrier.
"""
import os
import sys
for variable in ('OMP_NUM_THREADS', 'OPENBLAS_NUM_THREADS', 'MKL_NUM_THREADS'):
    os.environ[variable] = '1'       # must precede the numerical imports
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.optimize import minimize, minimize_scalar, root_scalar
from pyscf import gto, scf, dft, mp, ao2mo, lib

lib.num_threads(1)
sys.stdout.reconfigure(line_buffering=True)
EV = sc.value('Hartree energy in eV')
ANGSTROM = sc.value('Bohr radius') * 1e10
KB = sc.k / sc.value('Hartree energy')
AMU = sc.value('atomic mass constant') / sc.m_e

# ---------- Two-site model: exact partition and size of neglected scaling ----------


def dimer_matrix(v, u):
    t = np.sqrt(2.0)
    return np.array([[u + v, 0, -t], [0, u - v, -t], [-t, -t, 0]])


def universal(delta, u):
    """Universal functional by maximizing over the potential difference."""
    def negative(v):
        return v * delta / 2 - np.linalg.eigvalsh(dimer_matrix(v, u))[0]
    found = minimize_scalar(negative, bounds=(-15, 15), method='bounded',
                            options={'xatol': 1e-7})
    return -found.fun


def partitioned_energy(angles, v, u, lam):
    a, b = angles
    c = np.array([np.sin(a) * np.cos(b), np.sin(a) * np.sin(b), np.cos(a)])
    delta = 2 * (c[0]**2 - c[1]**2)
    return (c @ dimer_matrix(v, lam * u) @ c
            + universal(delta, u) - universal(delta, lam * u))


dimer_lam, dimer_u, dimer_v = 0.5, 4.0, 1.0
partition = minimize(partitioned_energy, [0.7, 0.9],
                     args=(dimer_v, dimer_u, dimer_lam), method='Nelder-Mead',
                     options={'xatol': 1e-5, 'fatol': 1e-9}).fun
dimer_exact = np.linalg.eigvalsh(dimer_matrix(dimer_v, dimer_u))[0]
assert abs(partition - dimer_exact) < 1e-6


def dimer_correlation(delta, u):
    return universal(delta, u) - universal(delta, 0.0) - u * (1 + delta**2 / 4) / 2


def scaling_ratio(u):
    return (dimer_correlation(0.4, dimer_lam * u)
            / (dimer_lam**2 * dimer_correlation(0.4, u)))


ratio_weak, ratio_strong = scaling_ratio(0.2), scaling_ratio(4.0)
assert abs(ratio_weak - 1) < 0.02 and abs(ratio_strong - 1) > 0.05
print(f'Two-site model: hopping 1, U {dimer_u:.1f}, v {dimer_v:.1f}, lambda {dimer_lam:.1f}')
print(f'Partitioned / exact energy: {partition:.6f} / {dimer_exact:.6f} (hopping units)')
print(f'Ec^lam/(lam^2 Ec), density difference 0.4, U=0.2: {ratio_weak:.4f}')
print(f'Ec^lam/(lam^2 Ec), density difference 0.4, U=4.0: {ratio_strong:.4f}')

# ---------- Two electrons in a harmonic well: coordinate scaling ----------


def well_correlation(omega, coupling):
    """Correlation energy at the interacting density, from its definition."""
    ds = 0.006
    s = ds * np.arange(1, 2501)
    diagonal = 2 / ds**2 + omega**2 * s**2 / 4 + coupling / s
    e, u = eigh_tridiagonal(diagonal, -np.ones(s.size - 1) / ds**2,
                            select='i', select_range=(0, 0))
    weight = u[:, 0]**2
    r = 0.008 * np.arange(1, 1001)
    rr, ss = r[:, None], s[None, :]
    kernel = (np.exp(-2 * omega * (rr - ss / 2)**2)
              - np.exp(-2 * omega * (rr + ss / 2)**2)) / (4 * omega * rr * ss)
    n = 2 * (2 * omega / np.pi)**1.5 * (kernel @ weight)
    shell = 4 * np.pi * r**2
    assert abs(trapezoid(shell * n, r) - 2) < 1e-4
    external = trapezoid(shell * n * omega**2 * r**2 / 2, r)
    slope = np.gradient(np.sqrt(n), r, edge_order=2)
    kinetic = trapezoid(shell * slope**2 / 2, r)
    enclosed = cumulative_trapezoid(shell * n, r, initial=0)
    hartree = trapezoid(shell * n * enclosed / r, r)
    return e[0] + 1.5 * omega - external - kinetic - coupling * hartree / 2


well_lam, well_omega = 0.5, 0.5
ec_scaled_interaction = well_correlation(well_omega, well_lam)
ec_scaled_density = well_correlation(well_omega / well_lam**2, 1.0)
assert np.isclose(ec_scaled_interaction, well_lam**2 * ec_scaled_density, rtol=0.01)
print(f'Harmonic well: omega {well_omega:.2f} hartree, lambda {well_lam:.2f}')
print(f'Ec with scaled interaction: {ec_scaled_interaction:.6f} hartree')
print(f'lam^2 Ec of scaled density: {well_lam**2 * ec_scaled_density:.6f} hartree')

# ---------- Four-site model: perturbation theory with a density functional ----------
SITES = 4
site = np.arange(SITES)
one_body = (np.diag([0.0, 0.7, -0.4, 0.3])
            - np.eye(SITES, k=1) - np.eye(SITES, k=-1))
repulsion = 1.5 / (1 + abs(site[:, None] - site[None, :]))
chain_lam = 0.6


def density_energy(n):
    return np.sum(-0.3 * n**(4 / 3) + 0.2 * n**2)


def density_potential(n):
    return -0.4 * n**(1 / 3) + 0.4 * n


def chain_reference(exchange):
    """Self-consistent orbital; exchange=1 is Hartree-Fock, 0 is Hartree only."""
    p = np.eye(SITES) / SITES
    for _ in range(200):
        field = 2 * np.diag(repulsion @ np.diag(p)) - exchange * repulsion * p
        fock = one_body + chain_lam * field + np.diag(density_potential(2 * np.diag(p)))
        eps, orb = np.linalg.eigh(fock)
        p = 0.5 * p + 0.5 * np.outer(orb[:, 0], orb[:, 0])
    return field, eps, orb


def chain_minimum(alpha, field, orb):
    """Minimum over all two-electron singlets, density functional included."""
    n = 2 * orb[:, 0]**2
    unit = np.eye(SITES)
    a = one_body + chain_lam * (1 - alpha) * field
    h = np.kron(a, unit) + np.kron(unit, a) + alpha * chain_lam * np.diag(repulsion.ravel())
    for _ in range(100):
        v = density_potential(n)
        psi = np.linalg.eigh(h + np.diag((v[:, None] + v[None, :]).ravel()))[1][:, 0]
        new = 2 * np.sum(psi.reshape(SITES, SITES)**2, axis=1)
        n = 0.5 * n + 0.5 * new
    return psi @ h @ psi + density_energy(new), new


field, eps, orb = chain_reference(1.0)
da = 0.02
e_plus, n_plus = chain_minimum(da, field, orb)
e_minus, n_minus = chain_minimum(-da, field, orb)
e_zero, _ = chain_minimum(0.0, field, orb)
occ, virt = orb[:, 0], orb[:, 1:]
pair = occ[:, None] * virt
integrals = pair.T @ repulsion @ pair
gaps = 2 * eps[0] - eps[1:, None] - eps[None, 1:]
chain_second = chain_lam**2 * np.sum(integrals**2 / gaps)
chain_numeric = (e_plus + e_minus - 2 * e_zero) / (2 * da**2)
chain_hybrid = (2 * occ @ one_body @ occ + chain_lam * occ**2 @ repulsion @ occ**2
                + density_energy(2 * occ**2))
chain_first = e_zero + (e_plus - e_minus) / (2 * da)
response_hf = np.max(abs(n_plus - n_minus)) / (2 * da)
assert np.isclose(chain_numeric, chain_second, rtol=5e-3)
assert abs(chain_first - chain_hybrid) < 1e-4
field_h, _, orb_h = chain_reference(0.0)
response_hartree = np.max(abs(chain_minimum(da, field_h, orb_h)[1]
                              - chain_minimum(-da, field_h, orb_h)[1])) / (2 * da)
assert response_hf < 1e-3 and response_hartree > 10 * response_hf
chain_full = chain_minimum(1.0, field, orb)[0]
chain_remainder = chain_full - chain_hybrid - chain_second
print(f'Four-site model: lambda {chain_lam:.2f}; energies in hopping units')
print(f'Hybrid energy / zeroth plus first order: {chain_hybrid:.6f} / {chain_first:.6f}')
print(f'Second order, sum / finite difference: {chain_second:.6f} / {chain_numeric:.6f}')
print(f'Density response, HF / Hartree field: {response_hf:.2e} / {response_hartree:.2e}')
print(f'Energy beyond second order, four-site model: {chain_remainder:.6f}')

# ---------- Silane: stationary points and vibrations ----------


def make_molecule(coords, basis):
    symbols = ['H'] if len(coords) == 1 else ['Si'] + ['H'] * (len(coords) - 1)
    atoms = [(s, tuple(c)) for s, c in zip(symbols, coords)]
    return gto.M(atom=atoms, unit='Bohr', basis=basis,
                 spin=0 if len(coords) == 5 else 1, verbose=0)


def gradient(coords, guess=None):
    mf = scf.UHF(make_molecule(coords, '6-31g*'))
    mf.conv_tol, mf.conv_tol_grad = 1e-10, 1e-6
    mf.kernel(dm0=guess)
    assert mf.converged
    return mf.nuc_grad_method().kernel(), np.asarray(mf.make_rdm1())


def place(axis_heights, radius, height):
    """Si at the origin, H atoms on the z axis, then three equivalent H atoms."""
    turns = 2 * np.pi * np.arange(3) / 3
    ring = [[radius * np.cos(t), radius * np.sin(t), height] for t in turns]
    return np.array([[0, 0, 0]] + [[0, 0, z] for z in axis_heights] + ring, float)


def silane(r):
    return place([r], r * np.sqrt(8) / 3, -r / 3)


def silane_slope(r):
    c = silane(r)
    return np.sum(gradient(c)[0] * c) / r


bond = root_scalar(silane_slope, x0=2.80, x1=2.78, method='secant', xtol=1e-4).root
reactant = silane(bond)
print(f'SiH4 bond length: {bond * ANGSTROM:.4f} angstrom')


def saddle_gradient(q, guess=None):
    g, dm = gradient(place(q[:2], q[2], q[3]), guess)
    return np.array([g[1, 2], g[2, 2], 3 * g[3, 0], g[3:, 2].sum()]), dm


FORCE_LIMIT = 1e-4           # energy error about 1e-6 hartree even for a soft mode
q = np.array([1.62, 2.70, 1.407, -0.457]) / ANGSTROM
g, dm_saddle = saddle_gradient(q)
curvature = np.array([(saddle_gradient(q + 0.02 * d, dm_saddle)[0] - g) / 0.02
                      for d in np.eye(4)])
curvature = (curvature + curvature.T) / 2
for _ in range(20):
    if np.max(abs(g)) < FORCE_LIMIT:
        break
    values, modes = np.linalg.eigh(curvature)
    values = np.maximum(abs(values), 1e-3)
    values[0] *= -1          # uphill along the lowest mode, downhill along the others
    step = -modes @ ((modes.T @ g) / values)
    step *= min(1, 0.2 / np.linalg.norm(step))
    q = q + step
    g_new, dm_saddle = saddle_gradient(q, dm_saddle)
    miss = g_new - g - curvature @ step
    s2 = step @ step
    curvature += ((np.outer(miss, step) + np.outer(step, miss)) / s2
                  - (miss @ step) * np.outer(step, step) / s2**2)
    g = g_new
assert np.max(abs(g)) < FORCE_LIMIT
saddle = place(q[:2], q[2], q[3])
print(f'Saddle Si-H (transferred): {q[0] * ANGSTROM:.4f} angstrom')
print(f'Saddle H-H: {(q[1] - q[0]) * ANGSTROM:.4f} angstrom')


def vibrations(coords, guess=None):
    """Harmonic quanta; a negative entry denotes an imaginary frequency."""
    n, h = len(coords), 0.01
    first = n - 3
    g0, dm = gradient(coords, guess)
    hess = np.zeros((n, 3, n, 3))
    for j in range(1, first + 1):
        for k in range(3):
            moved = coords.copy()
            moved[j, k] += h
            hess[:, :, j, k] = (gradient(moved, dm)[0] - g0) / h
    c, s = -0.5, np.sqrt(3) / 2
    turn = np.array([[c, -s, 0], [s, c, 0], [0, 0, 1]])
    image = list(range(first)) + [first + 1, first + 2, first]
    for m in (1, 2):         # threefold symmetry gives the other two ring atoms
        for i in range(n):
            hess[image[i], :, first + m, :] = turn @ hess[i, :, first + m - 1, :] @ turn.T
    hess[:, :, 0, :] = -hess[:, :, 1:, :].sum(axis=2)
    matrix = hess.reshape(3 * n, 3 * n)
    mass = np.repeat(make_molecule(coords, '6-31g*').atom_mass_list(isotope_avg=True), 3) * AMU
    ev = np.linalg.eigvalsh((matrix + matrix.T) / 2 / np.sqrt(np.outer(mass, mass)))
    quanta = np.sign(ev) * np.sqrt(abs(ev))
    return quanta[np.argsort(abs(quanta))][6:]


quanta_saddle, quanta_reactant = vibrations(saddle, dm_saddle), vibrations(reactant)
assert np.sum(quanta_saddle < 0) == 1 and np.all(quanta_reactant > 0)
zero_point_shift = (quanta_saddle[quanta_saddle > 0].sum() - quanta_reactant.sum()) / 2
barrier_quantum = -quanta_saddle.min()
temperature = 900.0
thermal = KB * temperature
wigner = 1 + (barrier_quantum / thermal)**2 / 24
crossover = barrier_quantum / (2 * np.pi * KB)
print(f'Zero-point barrier shift (UHF/6-31G*): {zero_point_shift * EV:.4f} eV')
print(f'Imaginary-mode quantum (UHF/6-31G*): {barrier_quantum * EV:.4f} eV')
print(f'Thermal energy at {temperature:.0f} K: {thermal * EV:.4f} eV')
print(f'Wigner tunnelling factor at {temperature:.0f} K: {wigner:.3f}')
print(f'Tunnelling crossover temperature: {crossover:.0f} K')

# ---------- Double-hybrid energies ----------


def second_order(mf):
    """Spin-unrestricted second-order sum with the orbital energies of mf."""
    if mf.mol.nelectron < 2:
        return 0.0
    eri = mf.mol.intor('int2e', aosym='s8')
    o = [mf.mo_coeff[s][:, mf.mo_occ[s] > 0] for s in (0, 1)]
    v = [mf.mo_coeff[s][:, mf.mo_occ[s] == 0] for s in (0, 1)]
    ia = [mf.mo_energy[s][mf.mo_occ[s] > 0][:, None]
          - mf.mo_energy[s][mf.mo_occ[s] == 0][None, :] for s in (0, 1)]
    total = 0.0
    for s, t in ((0, 0), (1, 1), (0, 1)):
        w = ao2mo.general(eri, (o[s], v[s], o[t], v[t]), compact=False)
        w = w.reshape(ia[s].shape + ia[t].shape)
        gap = ia[s][:, :, None, None] + ia[t][None, None, :, :]
        if s == t:
            total += 0.25 * np.sum((w - w.transpose(0, 3, 2, 1))**2 / gap)
        else:
            total += np.sum(w**2 / gap)
    return total


def hybrid(coords, lam, basis='def2-svp', guess=None):
    mol = make_molecule(coords, basis)
    if lam == 1:
        mf = scf.UHF(mol)
    else:
        mf = dft.UKS(mol)
        mf.xc = f'{lam:.6f}*HF + {1 - lam:.6f}*B88, {1 - lam**2:.6f}*LYP'
        mf.grids.atom_grid = {'H': (25, 110), 'Si': (40, 194)}
    mf.conv_tol = 1e-8
    mf.kernel(dm0=guess)
    assert mf.converged
    return mf


def functional_energy(name, mf, factor=1.0, grids=None):
    """Functional of the density scaled by factor, on the correspondingly scaled grid."""
    grids = mf.grids if grids is None else grids
    ni = dft.numint.NumInt()
    ao = ni.eval_ao(mf.mol, grids.coords, deriv=1)
    rho = np.array([ni.eval_rho(mf.mol, ao, np.asarray(d), xctype='GGA')
                    for d in mf.make_rdm1()])
    rho[:, 0] *= factor**3
    rho[:, 1:] *= factor**4
    exc = dft.libxc.eval_xc(name, rho, spin=1, deriv=1)[0]
    return np.sum(grids.weights / factor**3 * rho[:, 0].sum(axis=0) * exc)


species = [saddle, reactant, np.zeros((1, 3))]
signs = np.array([1, -1, -1])
runs, barrier = {}, {}
guesses = [None, None, None]
print('Energy of UHF saddle geometry relative to H + SiH4, def2-SVP: hybrid part, lam^2*second order, total (eV)')
for lam in (1.0, 0.5, 0.0):
    runs[lam] = [hybrid(c, lam, guess=d) for c, d in zip(species, guesses)]
    guesses = [np.asarray(m.make_rdm1()) for m in runs[lam]]
    base = signs @ [m.e_tot for m in runs[lam]] * EV
    pt2 = signs @ [second_order(m) for m in runs[lam]] * EV if lam > 0 else 0.0
    barrier[lam] = base + lam**2 * pt2
    print(f'  lambda {lam:.2f}, lambda^2 {lam**2:.2f}: '
          f'{base:.4f}, {lam**2 * pt2:.4f}, {barrier[lam]:.4f}')

# Independent second-order code, and reassembly of the hybrid energy from its parts
hf_saddle = runs[1.0][0]
own_second = second_order(hf_saddle)
library_second = mp.UMP2(hf_saddle).kernel()[0]
assert abs(own_second - library_second) < 1e-6
mid, lam = runs[0.5][0], 0.5
dm = np.asarray(mid.make_rdm1())
coulomb, exchange = scf.hf.get_jk(mid.mol, dm)
e_hartree = 0.5 * np.einsum('ij,ji', coulomb.sum(axis=0), dm.sum(axis=0))
e_exchange = -0.5 * np.einsum('sij,sji', exchange, dm)
e_b88, e_lyp = functional_energy('B88,', mid), functional_energy(',LYP', mid)
assembled = (mid.energy_nuc() + np.einsum('ij,ji', mid.get_hcore(), dm.sum(axis=0))
             + lam * (e_hartree + e_exchange) + (1 - lam) * (e_hartree + e_b88)
             + (1 - lam**2) * e_lyp)
assert abs(assembled - mid.e_tot) < 2e-6
assert np.isclose(functional_energy('B88,', mid, 2.0), 2 * e_b88, rtol=1e-5)
print(f'Saddle second-order energy, lambda 1, own code: {own_second:.6f} hartree')
print(f'Saddle second-order energy, lambda 1, library: {library_second:.6f} hartree')
print(f'Saddle hybrid energy, lambda 0.5, assembled: {assembled:.6f} hartree')
print(f'Saddle hybrid energy, lambda 0.5, SCF: {mid.e_tot:.6f} hartree')

# Size of the neglected density scaling; the one-electron H atom has no LYP correlation
scaling_change = [lam**2 * (functional_energy(',LYP', m) - functional_energy(',LYP', m, 1 / lam))
                  for m in runs[lam][:2]]
scaling_shift = signs[:2] @ scaling_change * EV
print(f'Barrier shift if density scaling is kept, lambda {lam:.1f}: {scaling_shift:.4f} eV')
print(f'Rate factor of this shift at {temperature:.0f} K: '
      f'{np.exp(-scaling_shift / EV / thermal):.3f}')

# Numerical grid and basis sensitivity
mixture = f'{1 - lam:.6f}*B88, {1 - lam**2:.6f}*LYP'
grid_change = []
for m in runs[lam]:
    fine = dft.gen_grid.Grids(m.mol)
    fine.level = 3
    fine.build()
    grid_change.append(functional_energy(mixture, m, grids=fine)
                       - functional_energy(mixture, m))
grid_shift = signs @ grid_change * EV
small = [hybrid(c, 1.0, '6-31g*') for c in species]
small_barrier = signs @ [m.e_tot + second_order(m) for m in small] * EV
print(f'Finer-grid barrier shift, lambda 0.5: {grid_shift * 1000:.3f} meV')
print(f'Barrier at lambda 1 in the smaller 6-31G*: {small_barrier:.4f} eV')
print(f'Change from 6-31G* to def2-SVP, lambda 1: {barrier[1.0] - small_barrier:.4f} eV')
print(f'Saddle <S^2>, lambda 0.5 / 1 (pure doublet 0.75): '
      f'{mid.spin_square()[0]:.4f} / {hf_saddle.spin_square()[0]:.4f}')
b2_exchange, b2_second = 0.53, 0.27
print(f'B2-PLYP exchange and second-order weights: {b2_exchange:.2f}, {b2_second:.2f}')
print(f'Square of the B2-PLYP exchange weight: {b2_exchange**2:.4f}')
print('success')
```

Output:

```
Two-site model: hopping 1, U 4.0, v 1.0, lambda 0.5
Partitioned / exact energy: -0.859523 / -0.859523 (hopping units)
Ec^lam/(lam^2 Ec), density difference 0.4, U=0.2: 1.0025
Ec^lam/(lam^2 Ec), density difference 0.4, U=4.0: 1.2099
Harmonic well: omega 0.50 hartree, lambda 0.50
Ec with scaled interaction: -0.010900 hartree
lam^2 Ec of scaled density: -0.010892 hartree
Four-site model: lambda 0.60; energies in hopping units
Hybrid energy / zeroth plus first order: -2.783906 / -2.783907
Second order, sum / finite difference: -0.011880 / -0.011880
Density response, HF / Hartree field: 8.15e-07 / 7.67e-02
Energy beyond second order, four-site model: -0.002107
SiH4 bond length: 1.4752 angstrom
Saddle Si-H (transferred): 1.7079 angstrom
Saddle H-H: 1.0090 angstrom
Zero-point barrier shift (UHF/6-31G*): -0.0305 eV
Imaginary-mode quantum (UHF/6-31G*): 0.2569 eV
Thermal energy at 900 K: 0.0776 eV
Wigner tunnelling factor at 900 K: 1.457
Tunnelling crossover temperature: 474 K
Energy of UHF saddle geometry relative to H + SiH4, def2-SVP: hybrid part, lam^2*second order, total (eV)
  lambda 1.00, lambda^2 1.00: 0.6709, -0.2369, 0.4340
  lambda 0.50, lambda^2 0.25: 0.2025, -0.0952, 0.1073
  lambda 0.00, lambda^2 0.00: -0.1375, 0.0000, -0.1375
Saddle second-order energy, lambda 1, own code: -0.133659 hartree
Saddle second-order energy, lambda 1, library: -0.133659 hartree
Saddle hybrid energy, lambda 0.5, assembled: -292.109664 hartree
Saddle hybrid energy, lambda 0.5, SCF: -292.109664 hartree
Barrier shift if density scaling is kept, lambda 0.5: 0.0489 eV
Rate factor of this shift at 900 K: 0.533
Finer-grid barrier shift, lambda 0.5: -0.049 meV
Barrier at lambda 1 in the smaller 6-31G*: 0.5902 eV
Change from 6-31G* to def2-SVP, lambda 1: -0.1561 eV
Saddle <S^2>, lambda 0.5 / 1 (pure doublet 0.75): 0.7642 / 0.7816
B2-PLYP exchange and second-order weights: 0.53, 0.27
Square of the B2-PLYP exchange weight: 0.2809
success
```
